# Discrete Nyquist theorem for Boltzmann noise solvers

**Claim.** Let scattering and contact exchange obey detailed balance, let streaming be a skew matrix acting on the electrochemical energy, and let the Langevin sources use the same transition rates. Then on every mesh that satisfies these premises the short-circuit equilibrium current noise is

$$S_I(\omega)=4kT\,\mathrm{Re}\,Y(\omega).$$

## 1. Premises and conventions

- $q>0$; an electron has charge $-q$. Boltzmann statistics, classical fluctuations, small signals about equilibrium.
- Harmonic signals vary as $e^{\mathrm i\omega t}$ with real $\omega$. Spectra are one-sided: $\langle I^2\rangle=\int_0^\infty S_I\,df$, $\omega=2\pi f$.
- One electrode carries the small voltage $u$; the other is grounded. $I$ flows from the circuit into the driven electrode, and $I=Yu$.
- A phase-space cell is $r=(k,m)$: position cell $k$, velocity class $m$. Its equilibrium electron number is $n_r>0$, its deviation $\delta n_r$. Let $N=\mathrm{diag}(n_r)$.
- Each transition rate is fixed, except that injection from a contact follows the reservoir's electrochemical energy.

The perturbed electrochemical energy in cell $r$ is

$$\mu_r=kT\,\frac{\delta n_r}{n_r}-q\,\delta\varphi_k .$$

## 2. Streaming

**Continuum form.** With $f_0\propto\exp[(q\varphi_0-m^*v^2/2)/kT]$ and $\delta f=f_0g$, the linearised collisionless equation is

$$\partial_t\delta f+v\,\partial_x\delta f+\frac{q\varphi_0'}{m^*}\partial_v\delta f+\frac{q\,\delta\varphi'}{m^*}\partial_vf_0=0 .$$

Streaming annihilates $f_0$, and $\partial_vf_0=-(m^*v/kT)f_0$. Since $\delta\varphi$ does not depend on $v$, the last three terms combine:

$$\partial_t\delta f=-\frac{f_0}{kT}\Big(v\,\partial_x+\frac{q\varphi_0'}{m^*}\partial_v\Big)\mu,\qquad \mu=kTg-q\,\delta\varphi .$$

The equilibrium flow $f_0(v,\,q\varphi_0'/m^*)$ has zero divergence. The right side is therefore minus the divergence of this flow times $\mu/kT$.

**Equilibrium flows between cells.** Write $f_0=n_0(x)M(v)$. From

$$f_0v=-\frac{kT}{m^*}\partial_vf_0,\qquad f_0\frac{q\varphi_0'}{m^*}=\frac{kT}{m^*}\partial_xf_0,$$

every face integral is a difference of corner values. Take velocity edges symmetric about zero. Let $\chi=M$ on the inner edges and $\chi=0$ on the two outermost ones, which closes the velocity range. For device area $\mathcal A$ define

$$F_{k+1/2}=\mathcal A\,n_0(x_{k+1/2}),\qquad a_m=\frac{kT}{m^*}\big(\chi_{m-1/2}-\chi_{m+1/2}\big).$$

The number flows $\Phi_{rs}$ from $r$ to $s$ are

$$(k,m)\to(k+1,m):\;F_{k+1/2}\,a_m,$$

$$(k,m)\to(k,m+1):\;\frac{kT}{m^*}\big(F_{k+1/2}-F_{k-1/2}\big)\chi_{m+1/2}.$$

At the two ends the flow through the outer face is reflected into the class $\bar m$ of opposite velocity. Contact exchange is added separately in Section 3. Since $a_{\bar m}=-a_m$, reflection also gives an antisymmetric flow. Thus $\Phi^T=-\Phi$. The net outflow of a cell is

$$(F_{k+1/2}-F_{k-1/2})\,a_m+\frac{kT}{m^*}(F_{k+1/2}-F_{k-1/2})(\chi_{m+1/2}-\chi_{m-1/2})=0,$$

so $\Phi\mathbf 1=0$ and equilibrium is stationary on the mesh.

**Centred interpolation.** Give each face the mean $\mu$ of its two cells. Then

$$\dot{\delta n}_r\big|_{\rm str}=-\sum_s\Phi_{rs}\frac{\mu_r+\mu_s}{2kT}=-(A\mu)_r,\qquad A=\frac{\Phi}{2kT},\qquad A^T=-A .$$

The term with $\mu_r$ vanished because $\sum_s\Phi_{rs}=0$. Let $\Theta$ exchange $m$ and $\bar m$. It reverses every flow, hence $\Theta A\Theta=-A$: the discrete streaming respects time reversal.

## 3. Scattering, contacts and their sources

**Scattering.** It changes velocity inside one position cell. For a pair $e=(s\leftrightarrow r)$ let $W_{rs}$ be the rate from $s$ to $r$. Detailed balance defines one coefficient,

$$\kappa_e=\frac{W_{rs}n_s}{kT}=\frac{W_{sr}n_r}{kT}.$$

Let $d_e$ have entry $+1$ at $r$ and $-1$ at $s$. The perturbed net flow from $s$ to $r$ is

$$J_e=W_{rs}\delta n_s-W_{sr}\delta n_r+\zeta_e=-\kappa_e\,d_e^T\mu+\zeta_e ,$$

because the potential is common to both classes and drops out of $d_e^T\mu$.

**Contacts.** A contact cell loses electrons at rate $\gamma_r$ per electron. The reservoir at voltage $u_c$ has electrochemical energy shifted by $-qu_c$. Detailed balance with it fixes the injection rate at $\gamma_rn_r[1+q(\delta\varphi_k-u_c)/kT]$ to first order. The net inflow is

$$J_e=-\kappa_e(\mu_r+qu_c)+\zeta_e,\qquad \kappa_e=\frac{\gamma_rn_r}{kT},$$

and $d_e$ has the single entry $+1$ at $r$. Here $u_c=u$ at the driven contact and $u_c=0$ at the other.

**Langevin sources.** Forward and backward events are independent Poisson streams, each of mean rate $kT\kappa_e$ at equilibrium. Their variances add:

$$\langle\zeta_e(t)\zeta_{e'}(t')\rangle=2kT\kappa_e\,\delta_{ee'}\,\delta(t-t').$$

The one-sided density of $\zeta_e$ is twice the coefficient of the delta function, $4kT\kappa_e$.

## 4. Poisson equation and terminal current

Let $B$ sum the velocity classes of each position cell. With a symmetric, positive definite capacitance matrix $\Lambda$ and the vector $c$ of links to the driven electrode,

$$\Lambda\,\delta\varphi=-qB\,\delta n+c\,u .$$

Define $w=B^T\Lambda^{-1}c$, the potential in each cell for unit electrode voltage and no space charge. Then

$$\mu=\nu-q\,w\,u,\qquad \nu=H\,\delta n,\qquad H=kTN^{-1}+q^2B^T\Lambda^{-1}B .$$

$H$ is symmetric and positive definite.

The charge on the driven electrode is $\sum_kc_k(u-\delta\varphi_k)$. Inserting $\delta\varphi$ and using $\Lambda^T=\Lambda$ gives

$$Q=Cu+q\,w^T\delta n,\qquad C=\sum_kc_k-c^T\Lambda^{-1}c .$$

Electrons that enter the device from this electrode carry charge $-q$, so

$$I=\dot Q-q\!\!\sum_{e\in\text{driven}}\!\!J_e .$$

Collect the $d_e$ as columns of $D$, the $\kappa_e$ in the diagonal matrix $\kappa$, and define

$$\alpha_e=d_e^Tw-\begin{cases}1,&e\in\text{driven contact}\\0,&\text{otherwise.}\end{cases}$$

For scattering $\alpha_e=0$, since $w$ depends on position alone. All flows now share one form, and with $w^TAw=0$ the system reads

$$\dot{\delta n}=-A\nu+q\,Aw\,u+DJ,$$

$$J=-\kappa\,(D^T\nu-q\,\alpha\,u)+\zeta,$$

$$I=C\dot u+q\,(Aw)^T\nu+q\,\alpha^TJ .$$

The sign in the last line follows from $-w^TA\nu=(Aw)^T\nu$.

## 5. Admittance

Set $\zeta=0$. Define

$$K=D\kappa D^T,\qquad Z=(\mathrm i\omega H^{-1}+A+K)^{-1},\qquad b_\pm=q\,(Aw\pm D\kappa\alpha).$$

With $\delta n=H^{-1}\nu$ the first two equations give $\nu=Zb_+u$. Substitution into the current gives

$$Y=\mathrm i\omega C+q^2\alpha^T\kappa\alpha+b_-^TZ\,b_+ .$$

**Existence of $Z$.** Suppose $(\mathrm i\omega H^{-1}+A+K)y=0$. The real part of $y^\dagger(\dots)y$ is $y^\dagger Ky$, so $D^Ty=0$. Let scattering connect all classes of a cell, and let each contact exchange electrons with its end cell. Then $y$ depends on position alone and vanishes in both end cells.

Solving $Hz=y$ shows that $H^{-1}y$ equals $n_r$ times a function of position. In an interior cell

$$(Ay)_{km}=\frac{a_m}{2kT}\big[F_{k+1/2}(y_{k+1}-y_k)+F_{k-1/2}(y_k-y_{k-1})\big].$$

In the first cell only the first term remains. The sum over $m$ vanishes in every cell because $a_m$ is odd.

- For $\omega\ne0$, summing the equation over $m$ gives $H^{-1}y=0$, so $y=0$.
- For $\omega=0$, $Ay=0$. The first cell gives $y_2=y_1=0$, and the recursion then gives $y=0$ in every cell.

**Stationarity.** Let $\lambda$ be an eigenvalue of $(A+K)H$ with eigenvector $z$, and $y=Hz$. Then

$$\mathrm{Re}\,\lambda\;y^\dagger H^{-1}y=y^\dagger Ky\ge0,$$

and the argument above excludes $\mathrm{Re}\,\lambda=0$. Every deviation decays, so the noise is stationary.

## 6. Noise and the theorem

Set $u=0$. Now $\nu=ZD\zeta$ and $J=\zeta-\kappa D^TZD\zeta$. The current is

$$I=\sum_e\tau_e\zeta_e,\qquad \tau=q\,\alpha+D^TZ^Tb_- .$$

The sources are independent, hence

$$S_I=4kT\sum_e\kappa_e|\tau_e|^2 .$$

Expand the sum. All vectors except $\tau$ are real:

$$\sum_e\kappa_e|\tau_e|^2=q^2\alpha^T\kappa\alpha+2q\,\mathrm{Re}\,(b_-^TZD\kappa\alpha)+b_-^TZKZ^\dagger b_- .$$

Because $H$ is symmetric and $A$ is skew,

$$\tfrac12\big[Z^{-1}+(Z^{-1})^\dagger\big]=K .$$

Multiplication by $Z$ from the left and $Z^\dagger$ from the right gives

$$ZKZ^\dagger=\tfrac12\,(Z+Z^\dagger).$$

The last term of the expansion is therefore $\mathrm{Re}\,(b_-^TZb_-)$. Using $b_-+2qD\kappa\alpha=b_+$,

$$\sum_e\kappa_e|\tau_e|^2=q^2\alpha^T\kappa\alpha+\mathrm{Re}\,(b_-^TZb_+)=\mathrm{Re}\,Y .$$

This proves

$$\boxed{S_I(\omega)=4kT\,\mathrm{Re}\,Y(\omega)}$$

No step used a small cell size. Refinement changes $Y$ and $S_I$ together.

## 7. What donor-cell streaming changes

Replace the mean $\mu$ on a face by the value in the cell from which the equilibrium flow comes. The flow from $r$ to $s$ becomes

$$\Phi_{rs}\frac{\mu_r+\mu_s}{2kT}+|\Phi_{rs}|\frac{\mu_r-\mu_s}{2kT}.$$

The second term has the form $-\kappa_e d_e^T\mu$ with $\kappa_e=|\Phi_{rs}|/2kT$. It adds a symmetric matrix to $A$, one that $\Theta$ leaves unchanged. Streaming is then no longer odd under time reversal.

Include these face terms, as a set $\mathcal U$, in $D$, $\kappa$ and $\alpha$. The algebra of Section 6 still gives $\mathrm{Re}\,Y=\sum_e\kappa_e|\tau_e|^2$ over all terms. If the solver keeps Langevin sources for scattering and contacts alone,

$$S_I=4kT\Big(\mathrm{Re}\,Y-\sum_{e\in\mathcal U}\kappa_e|\tau_e|^2\Big).$$

The deficit is the noise that independent Langevin sources of spectral density $4kT\kappa_e$ in the face terms would supply.

## 8. Illustration: unbiased n⁺nn⁺ silicon diode

**Conditions.** $T=$ 300 K, $f=$ 100 GHz, length $L=$ 600 nm, area 10 µm². The static dielectric constant of silicon is 11.7 (compiled value at 300 K, Ioffe Institute).

**Assumed model parameters.** The equilibrium density is

$$n_0(x)=n_+\Big(\frac{n_c}{n_+}\Big)^{\sigma(x)},\qquad \sigma=\frac12\Big[\tanh\frac{x-L/3}{\ell_g}-\tanh\frac{x-2L/3}{\ell_g}\Big],$$

with assumed $n_+=$ 10¹⁷ cm⁻³, $n_c=$ 10¹⁶ cm⁻³ and $\ell_g=$ 50 nm. The fixed charge in each cell is the one that the discrete Poisson equation assigns to this density.

The assumed effective mass is 0.26 $m_e$. Scattering takes an electron from any class to class $m$ at rate $p_m/\tau_s$, with assumed $\tau_s=$ 0.1 ps and $p_m$ the equilibrium fraction in class $m$. This obeys detailed balance. Each end cell exchanges electrons with its contact at $\gamma=s_c/\Delta x$, with assumed $s_c=$ 10⁷ cm/s.

**Mesh.** Four velocity classes have edges $v/v_T=0,\pm1,\pm2$, where $v_T=\sqrt{kT/m^*}=$ 132 km/s. $M$ is normalised on this range. Position cells are uniform, with $n_r=\mathcal A\,\Delta x\,n_0(x_k)\,p_m$.

**Result.** The admittance comes from Section 5. The noise comes separately from the sum over Langevin sources in Section 6.

| Position cells | $\mathrm{Re}\,Y$ (mA/V) | $4kT\,\mathrm{Re}\,Y$ (pA²/Hz) | Source sum $S_I$ (pA²/Hz) |
|---|---|---|---|
| 10 | 5.7004 | 94.443 | 94.443 |
| 20 | 5.7170 | 94.718 | 94.718 |

On the finer mesh, scattering sources supply 97.1 % of $S_I$ and contact exchange supplies the rest.

With donor-cell streaming on the coarser mesh, and sources for scattering and contacts alone, the model gives

$$\frac{S_I}{4kT\,\mathrm{Re}\,Y}=$$ 0.309.

Centred streaming gives the ratio 1 on both meshes.